# Why the proximity parameter η is not the electron backscatter yield: verification in Python

```python
"""
Result under test: the proximity parameter eta of electron-beam lithography is
    eta = b * < S(E) / (S(E0) * mu) >          (thin resist film)
and not the backscatter yield b.
b  : electrons leaving the target per incident electron
E0 : beam energy; E : energy of a backscattered electron at the surface
mu : cosine of its exit angle from the normal; S : stopping power of the resist
eta: energy left in the resist after first entry into the substrate, divided by
     energy left in the resist before it.
Energies are in eV and lengths in nm; cross-sections are built in atomic units.
Model: screened-nucleus Born scattering and continuous Bethe energy loss.
"""
import numpy as np
from collections import namedtuple
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import erf

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
LIGHT = 1.0 / sc.fine_structure
REST = sc.m_e * sc.c**2 / sc.e
E0 = 30000.0
CUTOFF = 500.0

Material = namedtuple("Material", "Z density screen J")


def make_material(Z, atoms_per_formula, molar_mass, grams_per_cm3, J):
    per_nm3 = grams_per_cm3 * sc.N_A / molar_mass * 1e-21 * atoms_per_formula
    return Material(Z, per_nm3 * BOHR**3, 0.885 * Z**(-1 / 3), J)


SILICON = make_material(14.0, 1.0, 28.085, 2.33, 173.0)
GOLD = make_material(79.0, 1.0, 196.97, 19.3, 790.0)
# C5H8O2 as equal effective atoms that keep both sum(Z) and sum(Z^2)
sum_Z = 5 * 6 + 8 * 1 + 2 * 8
sum_Z2 = 5 * 36 + 8 * 1 + 2 * 64
PMMA = make_material(sum_Z2 / sum_Z, sum_Z**2 / sum_Z2, 100.12, 1.19, 74.0)


def kinematics(E):
    tau = E / REST
    gamma = 1 + tau
    p2 = LIGHT**2 * tau * (tau + 2)
    return tau, gamma, p2


def elastic(E, mat):
    """Mean free path (nm) and screening parameter."""
    _, gamma, p2 = kinematics(E)
    A = 1 / (4 * p2 * mat.screen**2)
    sigma = np.pi * mat.Z**2 * gamma**2 / (p2**2 * A * (1 + A))
    return BOHR / (mat.density * sigma), A


def stopping_number(E, mat):
    tau, gamma, _ = kinematics(E)
    F = (1 + tau**2 / 8 - (2 * tau + 1) * np.log(2.0)) / gamma**2
    return np.log((E / mat.J + 0.85) * np.sqrt(1 + tau / 2)) + F / 2


def stopping(E, mat):
    """Energy loss per path length, eV/nm."""
    _, gamma, p2 = kinematics(E)
    v2 = p2 / gamma**2
    return (4 * np.pi * mat.density * mat.Z / v2
            * stopping_number(E, mat) * HARTREE / BOHR)


def sample_cosine(A, rng):
    R = rng.random(A.size)
    return 1 - 2 * A * R / (1 + A - R)


E_TABLE = np.geomspace(50.0, E0, 500)


def range_table(mat):
    return cumulative_trapezoid(1 / stopping(E_TABLE, mat), E_TABLE, initial=0)


def simulate(n, substrate, film=0.0, seed=1, spin=False, boost=1.0):
    """Follow n electrons; film is the PMMA thickness on the substrate."""
    rng = np.random.default_rng(seed)
    ranges = range_table(substrate)
    x, y, z = np.zeros(n), np.zeros(n), np.zeros(n)
    u, v = np.full(n, 1e-5), np.zeros(n)
    w = np.sqrt(1 - u**2)
    E = np.full(n, E0)
    in_film = np.full(n, film > 0)
    entered = ~in_film
    ident = np.arange(n)
    forward, back = np.zeros(n), np.zeros(n)
    exits, events = [], []
    step = 0
    while ident.size:
        step += 1
        f = np.flatnonzero(in_film)
        mfp, A = elastic(E, substrate)
        mfp = mfp / (boost * (1.03 if spin else 1.0))
        if f.size:
            mfp[f], A[f] = elastic(E[f], PMMA)
        s = rng.exponential(size=E.size) * mfp
        down = w > 0
        edge = np.where(down, np.where(in_film, film, np.inf),
                        np.where(in_film, 0.0, film))
        with np.errstate(divide="ignore", invalid="ignore"):
            distance = np.maximum((edge - z) / w, 0.0)
        crossed = distance <= s
        s = np.minimum(s, distance)
        S = stopping(E, substrate)
        if f.size:
            S[f] = stopping(E[f], PMMA)
        E_mid = np.maximum(E - 0.5 * S * s, 0.5 * CUTOFF)
        S = stopping(E_mid, substrate)
        if f.size:
            S[f] = stopping(E_mid[f], PMMA)
        loss = np.minimum(S * s, E)
        E = E - loss
        out = crossed & ~down & (in_film | (film == 0))
        if f.size:
            # an electron below the cutoff leaves its remaining energy here
            dep = loss[f] + np.where((E[f] <= CUTOFF) & ~out[f], E[f], 0.0)
            returning = entered[f]
            back[ident[f]] += dep * returning
            forward[ident[f]] += dep * ~returning
            r2 = (x[f] + u[f] * s[f] / 2)**2 + (y[f] + v[f] * s[f] / 2)**2
            events.append(np.array([r2, dep, returning]))
        x, y = x + u * s, y + v * s
        z = np.where(crossed, edge, z + w * s)
        gone = out & (E > CUTOFF)
        if gone.any():
            exits.append(np.array([ident[gone], E[gone], -w[gone]]))
        c = sample_cosine(A, rng)
        if spin:
            tau, gamma, _ = kinematics(E + loss)
            beta = np.sqrt(tau * (tau + 2)) / gamma
            h = np.sqrt(np.maximum(1 - c, 0) / 2)
            ratio = (1 - beta**2 * h**2 + np.pi * substrate.Z
                     * sc.fine_structure * beta * h * (1 - h))
            c = np.where(rng.random(c.size) < ratio / 1.03, c, 1.0)
        c[crossed] = 1.0
        in_film = in_film ^ (crossed & ~out)
        entered = entered | ~in_film
        sn = np.sqrt(np.maximum(1 - c * c, 0))
        phi = 2 * np.pi * rng.random(c.size)
        a, b = sn * np.cos(phi), sn * np.sin(phi)
        perp = np.maximum(np.sqrt(u * u + v * v), 1e-12)
        u, v, w = (u * c + (u * w * a - v * b) / perp,
                   v * c + (v * w * a + u * b) / perp,
                   w * c - perp * a)
        alive = ~out & (E > CUTOFF)
        if step % 8 == 0:
            # too deep in the substrate to come back
            alive &= in_film | (z - film <= np.interp(E, E_TABLE, ranges))
        x, y, z, u, v, w, E, in_film, entered, ident = [
            q[alive] for q in (x, y, z, u, v, w, E, in_film, entered, ident)]
    exits = np.concatenate(exits, axis=1)
    events = np.concatenate(events, axis=1) if events else None
    return exits, forward, back, events


def thin_film_eta(exits, n):
    """eta and its standard error from electrons leaving a bare substrate."""
    score = stopping(exits[1], PMMA) / stopping(E0, PMMA) / exits[2]
    mean = score.sum() / n
    return mean, np.sqrt(((score**2).sum() / n - mean**2) / n)


def scored_eta(forward, back):
    return (back.mean() / forward.mean(),
            back.std() / forward.mean() / np.sqrt(back.size))


pmma_ranges = range_table(PMMA)


def straight_loss(E, path):
    """Energy lost on a straight path in PMMA, from the range relation."""
    left = np.interp(E, E_TABLE, pmma_ranges) - path
    return E - np.interp(left, pmma_ranges, E_TABLE, left=0.0)


# ---- scattering law against quadrature ----
_, gamma0, p2_0 = kinematics(E0)
a_si = SILICON.screen


def amplitude(q):
    return 2 * gamma0 * SILICON.Z / (q**2 + a_si**-2)


for q in (1.0, 5.0):
    integral = quad(lambda r: np.sin(q * r) * np.exp(-r / a_si), 0, 40 * a_si,
                    limit=400)[0]
    assert abs(2 * gamma0 * SILICON.Z * integral / q / amplitude(q) - 1) < 1e-6
q_max = 2 * np.sqrt(p2_0)
sigma_quad = quad(lambda q: 2 * np.pi * amplitude(q)**2 * q / p2_0,
                  0, q_max, limit=400)[0]
mfp0, A0 = elastic(E0, SILICON)
assert abs(BOHR / (SILICON.density * sigma_quad) / mfp0 - 1) < 1e-6
mean_quad = quad(lambda q: np.pi * amplitude(q)**2 * q**3 / p2_0**2,
                 0, q_max, limit=400)[0] / sigma_quad
cosines = sample_cosine(np.full(400000, A0), np.random.default_rng(5))
# sampling error is about one percent because large angles are rare
assert abs((1 - cosines).mean() / mean_quad - 1) < 0.05

# ---- bare silicon: yield and exit distribution ----
n_main = 24000
exits, _, _, _ = simulate(n_main, SILICON, seed=11)
yield_si = exits.shape[1] / n_main
yield_err = np.sqrt(yield_si * (1 - yield_si) / n_main)
obliquity = (1 / exits[2]).mean()
slowing = (stopping(exits[1], PMMA) / stopping(E0, PMMA)).mean()
eta_law, eta_law_err = thin_film_eta(exits, n_main)
correlation = eta_law / (yield_si * obliquity * slowing)
assert 0.1 < yield_si < 0.25
assert obliquity > 1.3 and slowing > 1.3
assert eta_law - 3 * eta_law_err > 1.5 * yield_si

# ---- energy scored inside a real film, separate simulations ----
n_thin = 16000
_, fwd10, back10, _ = simulate(n_thin, SILICON, film=10.0, seed=22)
eta10, eta10_err = scored_eta(fwd10, back10)
# allowance: statistics plus four percent for the finite film
assert abs(eta10 - eta_law) < 3 * np.hypot(eta10_err, eta_law_err) + 0.04 * eta_law

FILM = 100.0
_, fwd, back, events = simulate(n_main, SILICON, film=FILM, seed=33)
eta, eta_err = scored_eta(fwd, back)
returned = straight_loss(exits[1], FILM / exits[2])
first_pass = float(straight_loss(E0, FILM))
eta_path = returned.sum() / n_main / first_pass
path_err = np.sqrt((returned**2).sum()) / n_main / first_pass
# allowance: statistics plus eight percent for deflection inside the film
assert abs(eta - eta_path) < 3 * np.hypot(eta_err, path_err) + 0.08 * eta
assert eta - 3 * eta_err > 1.5 * yield_si

# Raising the cutoff only removes slow exits, so the shift has no extra noise.
high = exits[1] > 2 * CUTOFF
shift_yield = high.sum() / n_main - yield_si
shift_path = returned[high].sum() / n_main / first_pass - eta_path
shift_law = thin_film_eta(exits[:, high], n_main)[0] - eta_law
assert abs(shift_path) < 0.05 * eta_path

# ---- split by radius instead of by history ----
r2, dep, returning = events
radius = 200.0
eta_radial = dep.sum() / dep[r2 < radius**2].sum() - 1
assert abs(eta_radial / eta - 1) < 0.08
weight = dep * returning
beta = np.sqrt((weight * r2).sum() / weight.sum())
inside_beta = weight[r2 < beta**2].sum() / weight.sum()

# ---- pattern density and dose ----
alpha, width, period = 10.0, 200.0, 400.0


def line_level(centres, ratio):
    lo, hi = centres - width / 2, centres + width / 2
    part = [0.5 * (erf(hi / g) - erf(lo / g)).sum() for g in (alpha, beta)]
    return part[0] + ratio * part[1]


count = int(6 * beta / period)
grating = line_level(period * np.arange(-count, count + 1), eta)
assert abs(grating - (1 + eta * width / period)) < 1e-3
single = line_level(np.array([0.0]), eta)
pad_dose = 300.0
dose_right = pad_dose * (1 + eta) / single
dose_wrong = pad_dose * (1 + yield_si) / line_level(np.array([0.0]), yield_si)
assert dose_wrong < dose_right

# ---- heavy substrate: eta may exceed one ----
n_gold = 4000
gold_exits, _, _, _ = simulate(n_gold, GOLD, seed=44)
yield_gold = gold_exits.shape[1] / n_gold
eta_gold, eta_gold_err = thin_film_eta(gold_exits, n_gold)
assert yield_gold < 1 < eta_gold

# ---- neglected effects ----
n_size = 16000
spin_exits, _, _, _ = simulate(n_size, SILICON, seed=55, spin=True)
elec_exits, _, _, _ = simulate(n_size, SILICON, seed=66,
                               boost=(SILICON.Z + 1) / SILICON.Z)
eta_spin, eta_spin_err = thin_film_eta(spin_exits, n_size)
eta_elec, eta_elec_err = thin_film_eta(elec_exits, n_size)
W_cross = np.interp(FILM, pmma_ranges, E_TABLE)
fast_part = np.log(E0 / 2 / W_cross) / (2 * stopping_number(E0, PMMA))

print(f"beam energy: {E0:.0f} eV")
print(f"energy cutoff: {CUTOFF:.0f} eV")
print(f"electrons, bare silicon run: {n_main}")
print(f"elastic mean free path in Si at E0 (Yukawa potential): {mfp0:.1f} nm")
print(f"screening parameter A in Si at E0: {A0:.2e}")
print(f"PMMA stopping power at E0: {stopping(E0, PMMA):.3f} eV/nm")
print(f"PMMA stopping power at E0/2: {stopping(E0 / 2, PMMA):.3f} eV/nm")
print(f"Si backscatter yield b: {yield_si:.4f} +- {yield_err:.4f}")
print(f"mean exit energy: {exits[1].mean():.0f} eV")
print(f"mean 1/mu (cosine law gives 2): {obliquity:.3f}")
print(f"mean S(E)/S(E0): {slowing:.3f}")
print(f"joint mean / product of means: {correlation:.3f}")
print(f"eta, thin-film law: {eta_law:.3f} +- {eta_law_err:.3f}")
print(f"eta, scored in 10 nm film: {eta10:.3f} +- {eta10_err:.3f}")
print(f"eta, scored in 100 nm film: {eta:.3f} +- {eta_err:.3f}")
print(f"eta, straight paths, 100 nm: {eta_path:.3f} +- {path_err:.3f}")
print(f"eta, split at radius 200 nm: {eta_radial:.3f}")
print(f"eta / b, 100 nm film: {eta / yield_si:.2f}")
print(f"eta / b needed for eta = 0.70: {0.70 / yield_si:.2f}")
print(f"forward energy in 100 nm film: {fwd.mean():.1f} eV/electron")
print(f"returning energy in 100 nm film: {back.mean():.1f} eV/electron")
print(f"energy carried out of bare Si: {exits[1].sum() / n_main:.0f} eV/electron")
print(f"cutoff 500 to 1000 eV, shift of b: {shift_yield:.4f}")
print(f"same, shift of thin-film eta: {shift_law:.4f}")
print(f"same, shift of 100 nm path eta: {shift_path:.4f}")
print(f"beta from rms radius: {beta:.0f} nm")
print(f"returning energy inside beta: {inside_beta:.3f}")
print(f"same for a Gaussian: {1 - np.exp(-1):.3f}")
print(f"chosen alpha: {alpha:.0f} nm")
print(f"line width, period: {width:.0f} nm, {period:.0f} nm")
print(f"grating level / forward level: {grating:.4f}")
print(f"single-line level / forward level: {single:.4f}")
print(f"pad dose (rough): {pad_dose:.0f} uC/cm2")
print(f"single-line dose using eta: {dose_right:.0f} uC/cm2")
print(f"single-line dose using b: {dose_wrong:.0f} uC/cm2")
print(f"exposure reached with b / target: {dose_wrong / dose_right:.3f}")
print(f"Au yield (crude model): {yield_gold:.3f}")
print(f"Au thin-film eta: {eta_gold:.3f} +- {eta_gold_err:.3f}")
print(f"b with spin correction: {spin_exits.shape[1] / n_size:.4f}")
print(f"eta with spin correction: {eta_spin:.3f} +- {eta_spin_err:.3f}")
print(f"b with Z^2 -> Z(Z+1): {elec_exits.shape[1] / n_size:.4f}")
print(f"eta with Z^2 -> Z(Z+1): {eta_elec:.3f} +- {eta_elec_err:.3f}")
print(f"secondary energy with 100 nm range: {W_cross:.0f} eV")
print(f"share of loss to faster secondaries (no exchange): {fast_part:.3f}")
print("checks complete")
```

Printed output:

```
beam energy: 30000 eV
energy cutoff: 500 eV
electrons, bare silicon run: 24000
elastic mean free path in Si at E0 (Yukawa potential): 43.6 nm
screening parameter A in Si at E0: 8.17e-04
PMMA stopping power at E0: 1.119 eV/nm
PMMA stopping power at E0/2: 1.910 eV/nm
Si backscatter yield b: 0.1557 +- 0.0023
mean exit energy: 18096 eV
mean 1/mu (cosine law gives 2): 1.754
mean S(E)/S(E0): 1.670
joint mean / product of means: 0.985
eta, thin-film law: 0.449 +- 0.009
eta, scored in 10 nm film: 0.462 +- 0.015
eta, scored in 100 nm film: 0.509 +- 0.012
eta, straight paths, 100 nm: 0.458 +- 0.010
eta, split at radius 200 nm: 0.509
eta / b, 100 nm film: 3.27
eta / b needed for eta = 0.70: 4.50
forward energy in 100 nm film: 112.9 eV/electron
returning energy in 100 nm film: 57.5 eV/electron
energy carried out of bare Si: 2818 eV/electron
cutoff 500 to 1000 eV, shift of b: 0.0000
same, shift of thin-film eta: 0.0000
same, shift of 100 nm path eta: 0.0000
beta from rms radius: 3517 nm
returning energy inside beta: 0.594
same for a Gaussian: 0.632
chosen alpha: 10 nm
line width, period: 200 nm, 400 nm
grating level / forward level: 1.2546
single-line level / forward level: 1.0163
pad dose (rough): 300 uC/cm2
single-line dose using eta: 446 uC/cm2
single-line dose using b: 345 uC/cm2
exposure reached with b / target: 0.774
Au yield (crude model): 0.519
Au thin-film eta: 1.104 +- 0.028
b with spin correction: 0.1567
eta with spin correction: 0.446 +- 0.011
b with Z^2 -> Z(Z+1): 0.1689
eta with Z^2 -> Z(Z+1): 0.480 +- 0.013
secondary energy with 100 nm range: 1662 eV
share of loss to faster secondaries (no exchange): 0.180
checks complete
```
